# Reading the transverse sound speed of a phase-change layer from its heat flow

A layer of amorphous Ge₂Sb₂Te₅ lies between the two electrodes of a phase-change cell. Four readings on it are given below. The task is to find its atomic density $n$, its longitudinal sound speed $v_l$ and its transverse sound speed $v_t$, with their uncertainties. The link between heat flow and sound speeds is the Cahill–Pohl minimum thermal conductivity, which is derived first.

At each **Pause**, cover the lines below it and write down your own next step.

## 1. The data

The values are made for this exercise and rounded as data are. The uncertainties are standard uncertainties, and the four errors are independent.

| Reading | Value | Uncertainty | Unit |
|---|---|---|---|
| Thickness $L$ | 150 | 2 | nm |
| Round-trip time $t_e$ of a longitudinal echo | 136 | 1 | ps |
| Atoms per area $N_s$ | 4.65 × 10¹⁷ | 9 × 10¹⁵ | cm⁻² |
| Thermal resistance times area $R$ | 5.9 × 10⁻⁷ | 2 × 10⁻⁸ | m² K/W |

The film temperature is $T=$ 300 K. The contact resistances have already been subtracted from $R$. The echo crosses the film twice, along its normal.

**Pause 1.** Which three quantities follow from these readings without any model of heat transport?

They are

$$n=\frac{N_s}{L},\qquad v_l=\frac{2L}{t_e},\qquad \kappa=\frac{L}{R}.$$

The numbers are $n=$ 3.10 × 10²² cm⁻³, $v_l=$ 2.21 km/s and $\kappa=$ 0.254 W/(m K). The transverse speed is still missing, and it has to come from $\kappa$.

## 2. The model

The premises are these:

- The film is isotropic, and vibrations carry all the heat.
- There is one longitudinal branch and there are two transverse branches, each with $\omega=v_ik$.
- Each branch holds $n$ modes per volume, so it ends at the wavenumber $k_D=(6\pi^2n)^{1/3}$.
- A mode lives for half its period, $\tau=\pi/\omega$.
- The measured $\kappa$ equals the conductivity $\kappa_{\min}$ of this model.

A branch has $\omega^2/(2\pi^2v_i^3)$ modes per volume and per unit of angular frequency. Differentiating the Planck energy $\hbar\omega/(e^{\hbar\omega/k_BT}-1)$ with respect to $T$ gives the heat capacity of one mode,

$$c(x)=k_B\frac{x^2e^x}{(e^x-1)^2},\qquad x=\frac{\hbar\omega}{k_BT}.$$

Kinetic theory in three dimensions gives each branch the conductivity

$$\kappa_i=\frac13\int_0^{v_ik_D}\frac{\omega^2}{2\pi^2v_i^3}\,c\,v_i^2\,\frac{\pi}{\omega}\,d\omega .$$

**Pause 2.** Change the variable to $x$. Which power of $x$ stands in the integrand, and which power of $v_i$ stands in front?

One power of $\omega$ is lost to the lifetime, so $x^3$ remains:

$$\kappa_i=\frac{k_B}{6\pi v_i}\left(\frac{k_BT}{\hbar}\right)^2I(y_i),\qquad I(y)=\int_0^y f(x)\,dx,\qquad f(x)=\frac{x^3e^x}{(e^x-1)^2}.$$

The upper limit is $y_i=\Theta_i/T$, with $\Theta_i=\hbar v_ik_D/k_B$. Since $k_D^2/(6\pi)=(\pi/6)^{1/3}n^{2/3}$, the sum over the branches is

$$\boxed{\kappa_{\min}=\left(\frac{\pi}{6}\right)^{1/3}k_Bn^{2/3}\sum_iv_i\left(\frac{T}{\Theta_i}\right)^2\int_0^{\Theta_i/T}\frac{x^3e^x}{(e^x-1)^2}\,dx}$$

For $T\gg\Theta_i$ the integrand tends to $x$, so $I(y)\to y^2/2$ and the conductivity saturates:

$$\kappa_{\min}\to\frac12\left(\frac{\pi}{6}\right)^{1/3}k_Bn^{2/3}(v_l+2v_t).$$

The numerical factor in front of $k_B$ is 0.403.

## 3. A first estimate

**Pause 3.** Solve the saturated form for $v_t$. Will the full integral then raise or lower your answer?

The saturated form gives

$$v_t^{(0)}=\frac12\left[\frac{2\kappa}{(\pi/6)^{1/3}k_Bn^{2/3}}-v_l\right],$$

which is 1.21 km/s. To find the direction of the correction, write

$$f(x)=\frac{x^3}{4\sinh^2(x/2)} .$$

Because $\sinh(x/2)>x/2$ for $x>0$, $f(x)$ is less than $x$. At given speeds the full model therefore conducts less than the saturated form. If $\kappa_{\min}$ grows with $v_t$, a larger $v_t$ is needed to reach the measured value. That "if" has to be examined.

## 4. The full inversion, and a second root

With $v_i=k_BTy_i/(\hbar k_D)$ the model takes a compact form:

$$\kappa=K_0\,[G(y_l)+2G(y_t)],\qquad K_0=\frac{k_B^2Tk_D}{6\pi\hbar},\qquad G(y)=\frac{I(y)}{y}.$$

The data fix $K_0$ and $y_l=$ 0.688. The one unknown, $y_t$, obeys

$$2G(y_t)=\frac{\kappa}{K_0}-G(y_l).$$

**Pause 4.** Look at $G(y)$ for small and for large $y$. How many solutions should you expect?

For small $y$, $G\approx y/2$ rises from zero. For large $y$, $I$ tends to a constant and $G$ falls as $1/y$. A value below the maximum of $G$ is thus reached on the way up and again on the way down. The numerical solutions are $y_t=$ 0.387 and $y_t=$ 37.5, which correspond to $v_t=$ 1.24 km/s and $v_t=$ 120 km/s.

Elasticity decides between them. In an isotropic solid of mass density $\rho$ and bulk modulus $K$,

$$v_l^2-\tfrac43v_t^2=\frac{K}{\rho}.$$

Stability requires $K>0$, hence $v_t<v_l$ and $y_t<y_l$. The second solution violates this.

No further solution hides below $y_l$. The logarithmic derivative of $f$ is $3/x-\coth(x/2)$, so $f$ rises as long as $x\coth(x/2)<3$. The left side increases with $x$ and equals 2.08 at $x=y_l$, so $f$ rises over the whole interval from 0 to $y_l$. A rising $f$ gives $I(y)<yf(y)$, and therefore

$$G'(y)=\frac{yf(y)-I(y)}{y^2}>0 .$$

On the allowed interval $\kappa_{\min}$ grows with $v_t$, and the solution is unique. This also settles Pause 3: the full integral raises the estimate, from 1.21 to 1.24 km/s.

The same monotony shows what happens if the last premise is relaxed to $\kappa\ge\kappa_{\min}$. The $v_t$ found here is then an upper bound on the transverse speed, for the given $n$ and $v_l$.

## 5. How the errors carry through

**Pause 5.** Suppose the true thickness is one percent larger than the reading. Which of $n$, $v_l$ and $\kappa$ change?

All three do. Their errors are correlated through $L$, so they must be traced back to the four independent readings before anything is squared.

Start with one branch at fixed $T$. There $\kappa_i\propto I(y_i)/v_i$ and $y_i\propto v_in^{1/3}$. Define

$$p_i=\frac{d\ln I}{d\ln y}\bigg|_{y_i}=\frac{y_if(y_i)}{I(y_i)} .$$

Small relative changes then obey

$$\delta\ln\kappa_i=(p_i-1)\,\delta\ln v_i+\frac{p_i}{3}\,\delta\ln n .$$

Let $w_l$ be the longitudinal share of $\kappa$ and $w_t=1-w_l$ the share of both transverse branches together. Weighting with these shares gives

$$\delta\ln\kappa=w_l(p_l-1)\,\delta\ln v_l+D\,\delta\ln v_t+\frac P3\,\delta\ln n,$$

$$D=w_t(p_t-1),\qquad P=w_lp_l+w_tp_t .$$

Now insert the readings:

$$\delta\ln\kappa=\delta\ln L-\delta\ln R,\quad \delta\ln v_l=\delta\ln L-\delta\ln t_e,\quad \delta\ln n=\delta\ln N_s-\delta\ln L .$$

**Pause 6.** Solve for $\delta\ln v_t$ and collect the coefficient of each reading. The identity $w_l(p_l-1)=P-1-D$ shortens the work.

The result is $\delta\ln v_t=s_L\,\delta\ln L+s_R\,\delta\ln R+s_t\,\delta\ln t_e+s_N\,\delta\ln N_s$, with

$$s_R=-\frac1D,\qquad s_t=\frac{P-1-D}{D},\qquad s_N=-\frac{P}{3D},\qquad s_L=1+\frac{2}{D}\left(1-\frac P3\right).$$

In the saturated limit $p_i=2$, so $D=w_t$ and $s_R=-1/w_t$. The smaller the transverse share of the heat flow, the more strongly an error in $R$ is amplified.

For the present film $w_t=$ 0.533, $D=$ 0.526 and $P=$ 1.98. The budget is:

| Reading | Relative uncertainty (%) | Coefficient | Contribution to $v_t$ (%) |
|---|---|---|---|
| $L$ | 1.3 | 2.30 | 3.1 |
| $R$ | 3.4 | −1.90 | 6.4 |
| $t_e$ | 0.74 | 0.853 | 0.63 |
| $N_s$ | 1.9 | −1.25 | 2.4 |

The readings are independent, so to first order in their errors the contributions add in squares:

$$\left(\frac{u(v_t)}{v_t}\right)^2=\sum_a\left(s_a\frac{u(a)}{a}\right)^2,\qquad a=L,\,R,\,t_e,\,N_s .$$

The total is 7.6 %. The thermal resistance makes the largest contribution.

**Pause 7.** What would go wrong if $\kappa$, $v_l$ and $n$ were treated as independent?

The coefficient of $L$ is a signed sum, $s_L=-s_R-s_t-s_N$, whose terms come from $\kappa$, $v_l$ and $n$ in that order. Adding these terms in squares would replace the correct 2.30 by 2.43, and the thickness would be charged with too large a share of the error.

For the other two parameters the products and quotients of Section 1 give

$$\left(\frac{u(n)}{n}\right)^2=\left(\frac{u(N_s)}{N_s}\right)^2+\left(\frac{u(L)}{L}\right)^2,\qquad \left(\frac{u(v_l)}{v_l}\right)^2=\left(\frac{u(L)}{L}\right)^2+\left(\frac{u(t_e)}{t_e}\right)^2 .$$

## 6. The inferred parameters

| Parameter | Value | Uncertainty | Unit |
|---|---|---|---|
| $n$ | 31.0 | 0.7 | nm⁻³ |
| $v_l$ | 2.21 | 0.03 | km/s |
| $v_t$ | 1.24 | 0.09 | km/s |

The cut-off temperatures that follow are $\Theta_l=$ 206 K and $\Theta_t=$ 116 K.

## 7. Use the parameters: the cold limit

**Pause 8.** Cool the model film until $T\ll\Theta_i$ for every branch. How does $\kappa_{\min}$ depend on $T$, and what becomes of $n$?

The upper limit of the integral may now be taken to infinity. Integration by parts gives

$$I(\infty)=3\int_0^\infty\frac{x^2}{e^x-1}\,dx=6\zeta(3),$$

where $\zeta$ is the Riemann zeta function. Summing $\kappa_i$ over the branches leads to

$$\kappa_{\min}\to\frac{\zeta(3)\,k_B^3T^2}{\pi\hbar^2}\left(\frac1{v_l}+\frac2{v_t}\right).$$

The conductivity goes as $T^2$, and the density drops out because the modes near the cut-off are not excited. With the inferred speeds the model gives 0.00467 W/(m K) at 5 K. The speeds enter here as reciprocals, whereas in the saturated limit they enter as a sum: raising $v_t$ lowers the cold conductivity and raises the warm one.